# How much gallium vapour pressure does GaAs growth need?

**Question.** A GaAs film is to grow at 1 µm/h. Gallium vapour at 1250 K leaves an effusion cell through an opening of 5 cm², and the wafer faces this opening at a distance of 12 cm. How large must the gallium pressure in the cell be, how does it scale with the settings, and is it the pressure that liquid gallium has at 1250 K?

**Answer.** The required pressure is about 0.06 Pa. It is proportional to the growth rate, nearly proportional to the squared distance divided by the area of the opening, and proportional to the square root of the vapour temperature. It is not the equilibrium pressure of liquid gallium at 1250 K, which is roughly five times larger. A saturated cell of this shape must run nearer 1170 K.

The estimate joins three counts: the atoms that the crystal takes up, the atoms that leave the opening, and the fraction of these that reach the wafer.

## Atoms taken up by the crystal

Let arsenic be in excess and let every arriving gallium atom stay. The gallium supply then sets the growth rate $G$. The cubic cell of GaAs has edge $a$ and contains four gallium atoms, so the crystal holds

$$n=\frac{4}{a^3}$$

gallium atoms per volume. In time $t$ a film of area $S$ grows by the volume $GtS$ and takes up $nGtS$ gallium atoms. The required arrival flux, per area and time, is therefore

$$J=Gn .$$

With the rough value $a=0.565$ nm, $n=2.218\times10^{22}$ cm$^{-3}$. A rough mass density of 5.3 g/cm³, divided by the mass of one GaAs formula unit, gives $2.207\times10^{22}$ cm$^{-3}$, which agrees within 1 %. The flux is

$$J=\frac{10^{-4}\ \text{cm}}{3600\ \text{s}}\times2.218\times10^{22}\ \text{cm}^{-3}
=6.16\times10^{14}\ \text{cm}^{-2}\,\text{s}^{-1}.$$

## Atoms leaving the opening

Take the vapour to be an ideal gas of single gallium atoms of mass $m$, at pressure $p$ and temperature $T$. Its number density is $N=p/(kT)$. Atoms pass through the opening without colliding there, so the outward-moving atoms just behind it have, per volume, the same velocity distribution as the rest of the gas. The atoms that leave per time are faster on average, because fast atoms reach the opening more often; the count below includes this through a factor $v$. The distribution per volume is

$$f(v)=\left(\frac{m}{2\pi kT}\right)^{3/2}e^{-mv^2/(2kT)} .$$

Consider atoms of speed $v$ moving at angle $\theta$ to the normal of the opening. Those that cross an area $dA$ during $dt$ come from a slanted cylinder of volume $v\cos\theta\,dt\,dA$. In velocity space the volume element is $v^2\,dv\,d\Omega$. The flux per solid angle is thus

$$I(\theta)=N\cos\theta\int_0^\infty v^3f(v)\,dv .$$

One factor $v$ comes from the cylinder and two come from the volume element. Set $v=ux$ with $u=\sqrt{2kT/m}$. Then $f=\pi^{-3/2}u^{-3}e^{-x^2}$ and $v^3dv=u^4x^3dx$, so

$$\int_0^\infty v^3f\,dv=\frac{u}{\pi^{3/2}}\int_0^\infty x^3e^{-x^2}dx
=\frac{u}{2\pi^{3/2}} .$$

The last integral equals $\frac12\int_0^\infty s e^{-s}ds=\frac12$, with $s=x^2$. The total flux $\nu$ through the opening follows by summing over the outward hemisphere, where $\int\cos\theta\,d\Omega=2\pi\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=\pi$:

$$\nu=\frac{Nu}{2\sqrt\pi}
=\frac{p}{kT}\,\frac{1}{2\sqrt\pi}\sqrt{\frac{2kT}{m}}
=\frac{p}{\sqrt{2\pi mkT}} .$$

In terms of $\nu$, the angular distribution is the cosine law $I(\theta)=\nu\cos\theta/\pi$.

At fixed pressure a hotter gas emits fewer atoms. Its atoms are faster, as $\sqrt T$, but there are fewer of them per volume, as $1/T$. The product falls as $1/\sqrt T$.

## The fraction that reaches the wafer

Let the opening be a disc of radius $R$, with $\pi R^2=A$, and consider the wafer point on its axis at distance $L$. An element of the disc at radius $\rho$ lies at distance $r=\sqrt{\rho^2+L^2}$ from this point. The atoms leave the element at an angle with $\cos\theta=L/r$. They meet the parallel wafer at the same angle, so a wafer area $dS$ fills the solid angle $(L/r)\,dS/r^2$. Summing rings of area $2\pi\rho\,d\rho$ gives

$$J=\int_0^R\frac{\nu}{\pi}\,\frac{L}{r}\,\frac{L}{r^3}\,2\pi\rho\,d\rho
=\nu L^2\int_0^R\frac{2\rho\,d\rho}{(\rho^2+L^2)^2}.$$

The integrand is the derivative of $-1/(\rho^2+L^2)$, hence

$$J=\nu L^2\left[\frac1{L^2}-\frac1{R^2+L^2}\right]
=\nu\,\frac{R^2}{R^2+L^2}.$$

For $R\ll L$ this becomes $J\approx\nu A/(\pi L^2)$, the result for a point source.

## The required pressure

Insert $\nu=p/\sqrt{2\pi mkT}$ and $J=Gn$, and solve for $p$:

$$p=Gn\sqrt{2\pi mkT}\;\frac{R^2+L^2}{R^2}
=Gn\sqrt{2\pi mkT}\left(1+\frac{\pi L^2}{A}\right).$$

For the example, $R=1.262$ cm and the fraction $R^2/(R^2+L^2)$ is 0.01093. The opening must emit

$$\nu=\frac{6.16\times10^{14}}{0.01093}\ \text{cm}^{-2}\,\text{s}^{-1}
\approx5.635\times10^{16}\ \text{cm}^{-2}\,\text{s}^{-1}.$$

With $m=1.158\times10^{-25}$ kg, the root $\sqrt{2\pi mkT}$ is $1.12\times10^{-22}$ kg m/s. After conversion of the flux to m$^{-2}$ s$^{-1}$,

$$p=5.635\times10^{20}\times1.12\times10^{-22}\ \text{Pa}
=0.063\ \text{Pa}=4.7\times10^{-4}\ \text{Torr}.$$

The point-source formula gives 0.0625 Pa instead of 0.0631 Pa, about 1 % less than the disc. As a test of the whole chain, the speed integral and the sum over the opening were evaluated numerically at the pressure from the disc formula. They return a growth rate of 1.0000 µm/h.

The formula shows what each setting does when the others are held fixed. Doubling the growth rate doubles the pressure. Doubling the distance raises it nearly fourfold, because the same emission spreads over four times the area. Raising the vapour temperature by 10 % raises it by only about 5 %.

In the opposite limit, $R\gg L$, the bracket tends to one and the pressure tends to $Gn\sqrt{2\pi mkT}$, here about $7\times10^{-4}$ Pa. Within this model no opening, however wide, can do with less, since the wafer cannot receive more flux than the source emits per area.

The distance also costs material. The opening emits $\nu A=2.8\times10^{17}$ atoms per second, which is 0.117 g of gallium per hour. A wafer of radius 2.5 cm has an area of 19.6 cm² and would catch $1.2\times10^{16}$ atoms per second if the central flux held everywhere. That is about 4 % of the emission.

## Why 1250 K does not fit a saturated cell

So far $p$ is a demand, and $T$ has entered through the atomic speed and the gas density. Liquid gallium in equilibrium with its vapour also fixes a supply. Let $H$ be the heat of vaporization per atom. The Clausius–Clapeyron equation is $dp/dT=H/(T\,\Delta V)$, where $\Delta V$ is the volume gained per evaporated atom. The liquid volume is negligible beside the vapour volume $kT/p$, so

$$\frac{dp_{\rm sat}}{dT}=\frac{H\,p_{\rm sat}}{kT^2}.$$

For constant $H$, dividing by $p_{\rm sat}$ and integrating from a reference point $(T_0,p_0)$ gives

$$p_{\rm sat}(T)=p_0\exp\left[-\frac Hk\left(\frac1T-\frac1{T_0}\right)\right].$$

Rough values for gallium are $p_0=1$ Pa at $T_0=1310$ K and $H=2.7$ eV, so $H/k\approx3.13\times10^4$ K. At 1250 K the exponent is about $-1.15$ and the equilibrium pressure is about 0.32 Pa. This is 5 times the demand, and a saturated cell with the given opening would grow about 5 µm/h.

There are two simple ways to restore 1 µm/h. The first is to cool the cell until $p_{\rm sat}(T)=p(T)$. The demand falls slightly on cooling, to 0.0612 Pa, and the vapour curve then gives

$$\frac1T=\frac1{T_0}+\frac kH\ln\frac{p_0}{p}
=\frac1{1310\ \text{K}}+\frac{\ln(1/0.0612)}{3.13\times10^4\ \text{K}},$$

or $T\approx1173$ K. The second way is to keep the saturated vapour at 1250 K and reduce the opening. With $s=J/\nu_{\rm sat}$, the geometry requires $R^2/(R^2+L^2)=s$. Solving for $R^2$ gives $R^2=L^2s/(1-s)$, so

$$A=\pi L^2\frac{s}{1-s}\approx1\ \text{cm}^2 .$$

This applies to a thin aperture. It holds if the vapour behind the aperture stays saturated despite the leak, as it does when the evaporating surface is close and much larger than the aperture. For the point on the axis, and without collisions, less is enough: the point must see only melt through the aperture. For an aperture of radius $R_a$ and a melt of radius $R_m$ at depth $h$ behind it, this means $R_a(L+h)/L\le R_m$.

The temperature thus appears with two very different strengths. In a saturated cell $G\propto p_{\rm sat}/\sqrt T$, and the logarithmic derivative is

$$\frac{d\ln G}{dT}=\frac{H}{kT^2}-\frac1{2T}.$$

The first term is the growing supply, and the second is the weaker emission of a hotter gas at given pressure. At 1173 K the sum is 2.23 % per kelvin. Holding the growth rate to 1 % therefore requires the melt temperature to be steady within about 0.4 K. The same number shows how errors in the vapour data matter: if the true pressure curve lay 10 % higher, the running temperature would drop by 4 to 5 K.

## What the simple geometry leaves out

**Tilt.** Suppose the wafer normal makes an angle $\alpha$ with the beam axis. As long as the wafer point sees the whole opening, the flux through its surface is the component of the net flux vector along the normal. By symmetry this vector points along the axis, so the flux is multiplied by $\cos\alpha$. At 30° the factor is 0.866, and the required pressure rises by 15 %.

**Uniformity.** At a distance $x$ from the centre of a flat wafer facing a small source, both cosines are $L/r$ and $r^2=L^2+x^2$. The flux varies as $L^2/r^4$, and relative to the centre it is

$$\frac{J(x)}{J(0)}=\left(1+\frac{x^2}{L^2}\right)^{-2}=\cos^4\theta .$$

For $x=2.5$ cm this is 0.919, while the sum over the actual opening gives 0.920. With the source flush with the mouth, the edge of the film is thus 8 % thinner than its centre. A melt set back in a crucible increases the difference, because the edge sees less of the melt and more of the weaker wall. For the 5 cm recess treated next, it is about 14 %. Rotating the wafer about the beam axis does not cure this, because the flux already depends on $x$ alone.

**A melt below the mouth.** In an open crucible the melt may lie at a depth $h$ below the opening, and the wafer then sees part of the crucible wall. Assume a cylindrical crucible whose wall re-emits all arriving atoms by the cosine law, and a melt that emits at its equilibrium rate $\nu_{\rm sat}$ and absorbs every atom that returns.

A cosine emitter contributes according to the angle under which it is seen. If a source element $dA$ fills the solid angle $d\Omega=\cos\theta\,dA/r^2$ at the wafer, its contribution is $(\nu/\pi)\cos\theta_w\,d\Omega$, with $\theta_w$ the angle of arrival. Summed over a cone of half-angle $\beta$ this gives $\nu\sin^2\beta$. A melt at depth $h$ has $\sin^2\beta=R^2/[R^2+(L+h)^2]$. Relative to a melt at the mouth, the directly seen melt supplies the fraction

$$\frac{R^2+L^2}{R^2+(L+h)^2}=0.501\qquad(h=5\ \text{cm}).$$

The rest of the view is wall. Let $w(z)$ be the emission of the wall at depth $z$, divided by $\nu_{\rm sat}$. In steady state the wall emits what it receives:

$$w(z)=F(z)+\int_0^h K(z,z')\,w(z')\,dz' .$$

Here $F(z)$ is the fraction of cosine-distributed paths from $z$ that end on the melt, and $K(z,z')dz'$ is the fraction that end on the wall ring at $z'$. The same fractions describe arrival at $z$, since straight paths can be followed either way. But this is also the equation for the probability that an atom starting at $z$, and re-emitted at every wall contact, reaches the melt before it escapes through the mouth. Hence $w$ lies between 0 and 1, and following such random walks gives its average over the view.

The total flux ratio is 0.722, with a statistical error of 0.0007. A direct numerical solution of the wall equation also gives 0.722. The wall thus replaces a good part of the flux lost by moving the melt back.

With both the 30° tilt and the 5 cm recess, the equilibrium pressure of the melt must be

$$\frac{0.0631\ \text{Pa}}{0.866\times0.722}=0.101\ \text{Pa}$$

for vapour at 1250 K. Allowing the temperature to adjust, a saturated melt supplies the wanted flux at about 1194 K. These two effects raise the running temperature by some 20 K, which does not account for 1250 K.

**Collisions.** Treat the atoms as spheres of diameter $d$. A moving atom hits any other whose centre comes within $d$ of its path. It meets $\pi d^2N v_{\rm rel}$ others per time, where $v_{\rm rel}$ is the mean relative speed. The difference of two independent Maxwell velocities has twice the variance of one, so $v_{\rm rel}=\sqrt2\,\bar v$. The mean free path is

$$\lambda=\frac{\bar v}{\sqrt2\,\pi d^2N\bar v}=\frac{kT}{\sqrt2\,\pi d^2p}.$$

For a rough $d=0.4$ nm, $\lambda$ is 38 cm at the required pressure, far more than the opening's diameter of 2.52 cm. Saturated vapour at 1250 K would have $\lambda=7.7$ cm, still about three times the diameter. In a recessed crucible the depth matters as well: over 5 cm of such saturated vapour, collisions could no longer be neglected. At fixed temperature and geometry, $\lambda$ would shrink to the diameter near 1 Pa, which corresponds to roughly 15 µm/h. Well before that rate the collisionless cosine law ceases to be safe.

**Loss from the film.** Gallium can also evaporate again from the wafer. On an arsenic-rich surface near equilibrium and without gallium droplets, the chemical potential of gallium lies below that of the pure liquid. It should then evaporate no faster than from liquid gallium at the same temperature. At 853 K the rough vapour curve gives an upper estimate of 0.5 % of the arriving flux. The estimate grows steeply on heating: at 953 K it would be about 20 %, and the assumption that every atom stays would need a closer look.

## How this compares with a real growth chamber

A rate near 1 µm/h, a wafer temperature near 850 K and a source distance of order 10 cm or more are rough but realistic conditions for molecular-beam epitaxy of GaAs. An open crucible breaks the assumption of a uniformly emitting source at the mouth, because the melt sinks as gallium is used. If the cell points obliquely at the wafer, the tilt factor enters as well. For the tilt and recess chosen here, the required melt pressure is 60 % above the simple estimate. The value 0.06 Pa is therefore a sound order of magnitude for the vapour demand, while the cell temperature must be found from the vapour curve and the actual geometry. The numerical output below lists the values for this example.

## Numbers as computed

```
INPUTS (material data rough)
growth rate: 1 um/h
GaAs lattice constant: 0.565 nm
Ga atomic mass: 69.72 u
Ga atomic mass in SI: 1.158e-25 kg
cell temperature: 1250 K
mouth area: 5 cm^2
mouth radius: 1.262 cm
mouth-wafer distance: 12 cm
reference temperature of Ga vapour curve: 1310 K
pressure at reference temperature: 1 Pa
heat of vaporization: 2.7 eV/atom
DEMANDED FLUX AND PRESSURE
Ga density in GaAs: 2.218e+22 cm^-3
Ga density from mass density: 2.207e+22 cm^-3
arrival flux needed: 6.160e+14 cm^-2 s^-1
sqrt(2 pi m k T): 1.12e-22 kg m/s
view fraction R^2/(R^2+L^2): 0.01093
effusion flux at mouth: 5.635e+16 cm^-2 s^-1
pressure, point source: 0.0625 Pa
pressure, disc source: 0.0631 Pa
pressure, disc source: 4.74e-04 Torr
growth rate from kinetic integrals: 1.0000 um/h
gallium consumption: 0.117 g/h
SATURATED CELL (rough vapour curve)
equilibrium pressure at 1250 K: 0.32 Pa
equilibrium/demanded pressure: 5.0
growth rate if saturated at 1250 K: 5.0 um/h
running temperature for wanted rate: 1173 K
demanded pressure at that temperature: 0.0612 Pa
rate sensitivity there: 2.23 %/K
mouth area for saturated 1250 K cell: 0.99 cm^2
NEGLECTED EFFECTS
wafer tilt: 30 degrees
flux ratio with tilt: 0.866
wafer radius: 2.5 cm
edge/centre flux, mouth sum: 0.920
edge/centre flux, cos^4 law: 0.919
melt recess: 5 cm
flux ratio from melt seen directly: 0.501
flux ratio with recess, random walk: 0.722
standard error of random walk: 0.0007
flux ratio with recess, wall equation: 0.722
pressure with tilt and recess: 0.101 Pa
running temperature with both: 1194 K
collision diameter: 0.4 nm
mean free path at demanded pressure: 38 cm
mean free path if saturated at 1250 K: 7.7 cm
mouth diameter: 2.52 cm
wafer temperature: 853 K
Ga re-evaporation, upper estimate: 0.5 %
```
